**Recovering two contact broadenings from one resonance**

For a wide-band single level with peak transmission $T_p$ and full width at half maximum $W$, the broadenings are $W(1\pm\sqrt{1-T_p})/2$. The values $T_p=0.75$ and $W=8$ meV give 6 and 2 meV, without saying which belongs to the source. The program asserts the peak, width, exchange symmetry and level occupations against scattering states of explicit semi-infinite chains. It also asserts that, for the chosen level position and mean-field repulsion, the two assignments carry different currents: 251 and 284 nA at 20 mV. For a model GaAs/AlGaAs double barrier, separately computed escape widths are 5.98 and 2.02 meV; the program requires agreement with the recovered pair within 15%. Further output estimates the effects of phase-breaking scattering, thermal smearing and charge stored in the well.

## Numerical check

```python
"""
Result under test: a wide-band single level with peak transmission Tp and
full width at half maximum W has contact broadenings W*(1 +/- sqrt(1-Tp))/2.
Their order (source, drain) is not fixed by the transmission curve.
Symbols: gS, gD = source and drain broadenings; eps = level energy;
U = mean-field level shift per opposite-spin electron; V = bias.
Energies are in meV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.optimize import brentq, fsolve, minimize_scalar, newton

PEAK, WIDTH = 0.75, 8.0
meV = 1e-3 * sc.e


def recover(peak, width):
    root = np.sqrt(1 - peak)
    return width * (1 + root) / 2, width * (1 - root) / 2


def read_line(curve, low, high):
    """Position, height and full width at half maximum of a single peak."""
    top = minimize_scalar(lambda x: -curve(x), bounds=(low, high),
                          method="bounded", options={"xatol": 1e-9}).x
    height = curve(top)
    left = brentq(lambda x: curve(x) - height / 2, low, top)
    right = brentq(lambda x: curve(x) - height / 2, top, high)
    return top, height, right - left


g_big, g_small = recover(PEAK, WIDTH)
print(f"Input peak transmission: {PEAK:.2f}")
print(f"Input full width at half maximum: {WIDTH:.1f} meV")
print(f"Product of broadenings: {PEAK * WIDTH**2 / 4:.2f} meV^2")
print(f"Recovered broadenings: {g_big:.3f} and {g_small:.3f} meV")
ga, gb = recover(PEAK + 0.01, WIDTH)
print(f"Same, peak raised by 0.01: {ga:.3f} and {gb:.3f} meV")

# --- Scattering states of a level between two explicit semi-infinite chains
HOP = 1e7  # lead hopping; the lead band is very wide compared with WIDTH


def chain(E, eps, gS, gD):
    """Wave from source: transmission and source-injected level density."""
    k = np.arccos(-E / (2 * HOP))
    tS, tD = np.sqrt(gS * HOP / 2), np.sqrt(gD * HOP / 2)
    ph = np.exp(1j * k)
    # Unknowns: reflected amplitude, level amplitude, transmitted amplitude
    M = np.array([[HOP, -tS, 0], [0, -tD, HOP],
                  [tS * ph, E - eps, tD * ph]], complex)
    r, level, out = np.linalg.solve(M, np.array([-HOP, 0, -tS / ph]))
    speed = 2 * HOP * np.sin(k)
    return abs(out)**2, abs(level)**2 / (2 * np.pi * speed)


_, p_chain, w_chain = read_line(
    lambda E: chain(E, 0, g_big, g_small)[0], -40, 40)
print(f"Chain scattering peak: {p_chain:.5f}")
print(f"Chain scattering width: {w_chain:.5f} meV")
assert abs(p_chain - PEAK) < 1e-5 and abs(w_chain - WIDTH) < 1e-4
scan = np.linspace(-30, 30, 121)
swap_gap = max(abs(chain(E, 0, g_big, g_small)[0]
                   - chain(E, 0, g_small, g_big)[0]) for E in scan)
print(f"Largest change of T(E) on exchange: {swap_gap:.1e}")
assert swap_gap < 1e-7

# --- Occupation and current at zero temperature, chemical potentials +/-V/2
V_BIAS, EPS0, U_MODEL, LEVER = 20.0, 10.0, 4.0, 0.05


def occupation(eps, V, gS, gD):
    g = gS + gD
    fill_S = 0.5 + np.arctan((V - 2 * eps) / g) / np.pi
    fill_D = 0.5 + np.arctan((-V - 2 * eps) / g) / np.pi
    return (gS * fill_S + gD * fill_D) / g


def chain_occupation(eps, V, gS, gD):
    """Fill scattering states; tangent variable resolves line and tail."""
    def filled(mu, first, second):
        def integrand(a):
            E = eps + 4 * np.tan(a)
            return chain(E, eps, first, second)[1] * 4 / np.cos(a)**2
        return quad(integrand, np.arctan(-1e5 / 4),
                    np.arctan((mu - eps) / 4), epsabs=1e-8)[0]
    return filled(V / 2, gS, gD) + filled(-V / 2, gD, gS)


print(f"Model bias: {V_BIAS:.0f} mV")
for gS, gD in ((g_big, g_small), (g_small, g_big)):
    for eps in (0.0, EPS0):
        direct = chain_occupation(eps, V_BIAS, gS, gD)
        # The cut lower tail holds about 1e-5 electron.
        assert abs(direct - occupation(eps, V_BIAS, gS, gD)) < 1e-4
    n_mid = chain_occupation(0.0, V_BIAS, gS, gD)
    midpoint = 0.5 + (gS - gD) * np.arctan(V_BIAS / WIDTH) / np.pi / WIDTH
    assert abs(n_mid - midpoint) < 1e-4
    print(f"Mid-window filling per spin, source {gS:.0f} meV: {n_mid:.4f}")


def current_nA(V, gS, gD, U=0.0, lever=0.0):
    bare = EPS0 + lever * V
    eps = brentq(lambda x: x - bare - U * occupation(x, V, gS, gD),
                 bare - 1, bare + U + 1)
    area = quad(lambda E: gS * gD / ((E - eps)**2 + (gS + gD)**2 / 4),
                -V / 2, V / 2)[0]
    return 2 * sc.e / sc.h * area * meV * 1e9, eps


print(f"Model bare level: {EPS0:.0f} meV; U: {U_MODEL:.0f} meV")
i_fixed = current_nA(V_BIAS, g_big, g_small)[0]
chain_area = quad(lambda E: chain(E, EPS0, g_small, g_big)[0],
                  -V_BIAS / 2, V_BIAS / 2)[0]
assert abs(2 * sc.e / sc.h * chain_area * meV * 1e9 / i_fixed - 1) < 1e-5
print(f"Current with fixed level, either order: {i_fixed:.2f} nA")
i_big, e_big = current_nA(V_BIAS, g_big, g_small, U_MODEL)
i_small, e_small = current_nA(V_BIAS, g_small, g_big, U_MODEL)
i_back = current_nA(-V_BIAS, g_big, g_small, U_MODEL)[0]
assert i_small > 1.02 * i_big
assert abs(i_back + i_small) < 1e-6
print(f"With U, source 6 meV: {i_big:.2f} nA, level {e_big:.3f} meV")
print(f"With U, source 2 meV: {i_small:.2f} nA, level {e_small:.3f} meV")
print(f"With U, source 6 meV, reversed bias: {i_back:.2f} nA")
lev_f = current_nA(V_BIAS, g_big, g_small, lever=LEVER)[0]
lev_r = current_nA(-V_BIAS, g_big, g_small, lever=LEVER)[0]
assert abs(lev_f + lev_r) > 1
print(f"U=0, level moves by {LEVER:.2f} eV_bias: "
      f"{lev_f:.2f}, reversed {lev_r:.2f} nA")

# --- Continuous GaAs/AlGaAs double barrier, uniform mass and flat bands
MASS, BARRIER, WELL = 0.067, 300.0, 5.0
KIN = sc.hbar**2 / (2 * MASS * sc.m_e) / meV * 1e18  # meV nm^2


def back(psi, slope, q, d):
    c, s = np.cos(q * d), np.sin(q * d)
    return c * psi - s * slope / q, q * s * psi + c * slope


def wave_numbers(E):
    return np.sqrt(complex(E) / KIN), np.sqrt((BARRIER - complex(E)) / KIN)


def barrier_scatter(E, b1, b2):
    """Transmission and well probability for unit wave incident on b1."""
    k, kap = wave_numbers(E)
    edge = back(1, 1j * k, 1j * kap, b2)
    x = np.linspace(0, WELL, 201)
    inside = back(edge[0], edge[1], k, x)[0]
    state = back(*back(*edge, k, WELL), 1j * kap, b1)
    incident = (state[0] + state[1] / (1j * k)) / 2
    reflected = (state[0] - state[1] / (1j * k)) / 2
    assert abs(abs(incident)**2 - abs(reflected)**2 - 1) < 1e-7
    stored = simpson(abs(inside)**2, x=x) / abs(incident)**2
    return 1 / abs(incident)**2, stored


def bound_mismatch(E):
    k, kap = np.sqrt(E / KIN), np.sqrt((BARRIER - E) / KIN)
    return k * np.tan(k * WELL / 2) - kap


E_BOUND = brentq(bound_mismatch, 1, 0.999 * KIN * (np.pi / WELL)**2)


def barrier_line(b1, b2):
    return read_line(lambda E: barrier_scatter(E, b1, b2)[0],
                     E_BOUND - 35, E_BOUND + 35)


def design_error(b):
    _, p, w = barrier_line(*b)
    return [p - PEAK, (w - WIDTH) / WIDTH]


b_thin, b_thick = fsolve(design_error, [2.3, 3.2], epsfcn=1e-8)
e_res, p_bar, w_bar = barrier_line(b_thin, b_thick)
assert abs(p_bar - PEAK) < 1e-5 and abs(w_bar - WIDTH) < 1e-4


def escape_width(b1, b2):
    """Outgoing-wave complex energy; None means an impenetrable barrier."""
    def mismatch(E):
        k, kap = wave_numbers(E)

        def log_slope(b):
            if b is None:
                return -kap
            psi, slope = back(1, 1j * k, 1j * kap, b)
            return slope / psi
        psi, slope = back(1, log_slope(b2), k, WELL)
        return slope + log_slope(b1) * psi
    pole = newton(mismatch, E_BOUND - 2j, x1=E_BOUND - 1j,
                  tol=1e-10, maxiter=100)
    assert abs(mismatch(pole)) < 1e-7
    return -2 * pole.imag


w_thin = escape_width(b_thin, None)
w_thick = escape_width(None, b_thick)
w_pole = escape_width(b_thin, b_thick)
leak = np.exp(-2 * wave_numbers(e_res)[1].real * b_thin)
# One-sided widths agree to leading order in leakage, hence 15 percent.
assert abs(w_thin / g_big - 1) < 0.15
assert abs(w_thick / g_small - 1) < 0.15
print(f"GaAs rough inputs: mass {MASS:.3f} m_e, barrier {BARRIER:.0f} meV, "
      f"well {WELL:.0f} nm")
print(f"Solved barrier thicknesses: {b_thin:.3f} and {b_thick:.3f} nm")
print(f"Double-barrier resonance energy: {e_res:.2f} meV")
print(f"Double-barrier peak and width: {p_bar:.4f}, {w_bar:.4f} meV")
print(f"Separate escape widths: {w_thin:.3f} and {w_thick:.3f} meV")
print(f"Full complex-energy width: {w_pole:.3f} meV")
print(f"Thin-barrier leakage factor exp(-2 kappa b): {leak:.4f}")
store_thin = barrier_scatter(e_res, b_thin, b_thick)[1]
store_thick = barrier_scatter(e_res, b_thick, b_thin)[1]
ratio = store_thin / store_thick
assert abs(ratio / (w_thin / w_thick) - 1) < 0.15
print(f"Well charge ratio, thin-side/thick-side incidence: {ratio:.3f}")

# --- Scattering as an energy-resolved phase-breaking voltage probe
for name, mobility in (("cold", 1e5), ("300 K", 5e3)):
    tau = MASS * sc.m_e * mobility * 1e-4 / sc.e
    g_phi = sc.hbar / tau / meV
    total = WIDTH + g_phi

    def with_probe(E):
        den = E**2 + total**2 / 4
        tSD, tSP, tPD = (g_big * g_small / den, g_big * g_phi / den,
                         g_small * g_phi / den)
        # Unit source voltage, grounded drain, zero net probe current
        probe_voltage = tSP / (tSP + tPD)
        return tSD + tPD * probe_voltage

    _, p, w = read_line(with_probe, -100, 100)
    assert abs(p - 4 * g_big * g_small / (WIDTH * total)) < 1e-8
    ga, gb = recover(p, w)
    print(f"{name} rough mobility {mobility:.0f} cm2/Vs: "
          f"extra width {g_phi:.3f} meV")
    print(f"  peak {p:.4f}, width {w:.3f} meV, "
          f"naive pair {ga:.3f}, {gb:.3f} meV")

# --- Thermal smearing of a single-mode linear conductance scan
u = np.linspace(-40, 40, 16001)
weight = 1 / (4 * np.cosh(u / 2)**2)
for temp in (4.2, 77.0, 300.0):
    kT = sc.k * temp / meV

    def smeared(mu):
        line = g_big * g_small / ((mu + kT * u)**2 + WIDTH**2 / 4)
        return np.sum(line * weight) * (u[1] - u[0])

    _, p, w = read_line(smeared, -400, 400)
    if temp < 5:
        series = PEAK * (1 - 4 * np.pi**2 / 3 * (kT / WIDTH)**2)
        assert abs(p - series) < 0.004  # next term is of order 0.002
    ga, gb = recover(p, w)
    print(f"Thermal scan {temp:.1f} K: kT {kT:.3f} meV, peak {p:.4f}, "
          f"width {w:.3f} meV")
    print(f"  naive pair {ga:.3f}, {gb:.3f} meV")

# --- Electrostatic shift from charge in the well, ideal contact planes
WINDOW, PERMITTIVITY = 10.0, 12.9
sheet = MASS * sc.m_e / (np.pi * sc.hbar**2) * WINDOW * meV
cap = sum(PERMITTIVITY * sc.epsilon_0 / ((b + WELL / 2) * 1e-9)
          for b in (b_thin, b_thick))
print(f"Filled emitter window: {WINDOW:.0f} meV; "
      f"rough relative permittivity: {PERMITTIVITY:.1f}")
for gS in (g_big, g_small):
    density = sheet * gS / WIDTH
    shift = sc.e * density / cap * 1e3
    print(f"Source {gS:.0f} meV: well density {density * 1e-4:.3e} cm^-2, "
          f"level shift {shift:.2f} meV")

print("ALL CHECKS PASSED")
```

Output:

```
Input peak transmission: 0.75
Input full width at half maximum: 8.0 meV
Product of broadenings: 12.00 meV^2
Recovered broadenings: 6.000 and 2.000 meV
Same, peak raised by 0.01: 5.960 and 2.040 meV
Chain scattering peak: 0.75000
Chain scattering width: 8.00000 meV
Largest change of T(E) on exchange: 5.6e-16
Model bias: 20 mV
Mid-window filling per spin, source 6 meV: 0.6894
Mid-window filling per spin, source 2 meV: 0.3105
Model bare level: 10 meV; U: 4 meV
Current with fixed level, either order: 319.24 nA
With U, source 6 meV: 250.64 nA, level 11.266 meV
With U, source 2 meV: 284.13 nA, level 10.633 meV
With U, source 6 meV, reversed bias: -284.13 nA
U=0, level moves by 0.05 eV_bias: 264.43, reversed -373.83 nA
GaAs rough inputs: mass 0.067 m_e, barrier 300 meV, well 5 nm
Solved barrier thicknesses: 2.247 and 3.135 nm
Double-barrier resonance energy: 87.94 meV
Double-barrier peak and width: 0.7500, 8.0000 meV
Separate escape widths: 5.976 and 2.015 meV
Full complex-energy width: 7.900 meV
Thin-barrier leakage factor exp(-2 kappa b): 0.0643
Well charge ratio, thin-side/thick-side incidence: 2.997
cold rough mobility 100000 cm2/Vs: extra width 0.173 meV
  peak 0.7341, width 8.173 meV, naive pair 6.193, 1.979 meV
300 K rough mobility 5000 cm2/Vs: extra width 3.456 meV
  peak 0.5238, width 11.456 meV, naive pair 9.681, 1.775 meV
Thermal scan 4.2 K: kT 0.362 meV, peak 0.7317, width 8.303 meV
  naive pair 6.302, 2.001 meV
Thermal scan 77.0 K: kT 6.635 meV, peak 0.2646, width 28.903 meV
  naive pair 26.845, 2.058 meV
Thermal scan 300.0 K: kT 25.852 meV, peak 0.0840, width 96.528 meV
  naive pair 94.456, 2.072 meV
Filled emitter window: 10 meV; rough relative permittivity: 12.9
Source 6 meV: well density 2.099e+11 cm^-2, level shift 7.59 meV
Source 2 meV: well density 6.997e+10 cm^-2, level shift 2.53 meV
ALL CHECKS PASSED
```
